# Landé Factors in jj, jK and LK Coupling: Argon 3p⁵4p: verification in Python

```python
"""Lande factors by repeated projection, tested on argon 3p^5 4p.

Result under test: for J = A + B,
  g_J = g_A*a + g_B*(1-a),
  a = [J(J+1)+A(A+1)-B(B+1)]/[2J(J+1)],
and repeated use gives g of pure jj, jK, LK (and LS) levels.
Core hole: L1, S1, J1.  Outer electron: L2, S2, J2.
jK: K = J1+L2, J = K+S2.  LK: L = L1+L2, K = L+S1, J = K+S2.
F0,F2,G0,G2: Slater integrals of 3p and 4p; zeta: spin-orbit constants.
Orbitals: configuration-average Hartree-Fock field, atomic units.
For Ar+ the energy is not made stationary under 2p-3p rotation, which
leaves zeta3p about 1.4% too low.
"""
from fractions import Fraction
import numpy as np
from scipy.linalg import eigh, null_space
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import linear_sum_assignment
from scipy.constants import physical_constants, fine_structure
from pyscf import gto, ao2mo
from pyscf.scf.hf import dot_eri_dm

HALF = Fraction(1, 2)
SCHEMES = ("jj", "jK", "LK", "LS")


# ---------- projected formulas ----------
def couple(J, A, gA, B, gB):
    a = (J*(J+1) + A*(A+1) - B*(B+1)) / (2*J*(J+1))
    return gA*a + gB*(1-a)


def g_single(j, gs):
    return couple(j, 1, 1, HALF, gs)


def g_K(scheme, x, K, gs):
    if scheme == "jK":
        return couple(K, x, g_single(x, gs), 1, 1)
    return couple(K, x, 1, HALF, gs)


def lande(scheme, x, y, J, gs):
    if scheme == "jj":
        return couple(J, x, g_single(x, gs), y, g_single(y, gs))
    if scheme == "LS":
        return couple(J, x, 1, y, gs)
    return couple(J, y, g_K(scheme, x, y, gs), HALF, gs)


# ---------- explicit operators in the 36 hole-electron states ----------
eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, k], eps[i, k, j] = 1, -1
orb = -1j*eps
spin = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                 [[1, 0], [0, -1]]])/2
I2, I3, I6 = np.eye(2), np.eye(3), np.eye(6)
# A hole carries minus the transposed one-electron operator.
L1 = np.array([np.kron(np.kron(-m.T, I2), I6) for m in orb])
S1 = np.array([np.kron(np.kron(I3, -m.T), I6) for m in spin])
L2 = np.array([np.kron(I6, np.kron(m, I2)) for m in orb])
S2 = np.array([np.kron(I6, np.kron(I3, m)) for m in spin])


def dot(A, B):
    return sum(a @ b for a, b in zip(A, B))


def square(A):
    return dot(A, A)


Jvec = L1 + S1 + L2 + S2
Jsq, Jz = square(Jvec), Jvec[2]
label_ops = {
    "jj": (square(L1+S1), square(L2+S2)),
    "jK": (square(L1+S1), square(L1+S1+L2)),
    "LK": (square(L1+L2), square(L1+L2+S1)),
    "LS": (square(L1+L2), square(S1+S2))}


def mean(v, op):
    return np.vdot(v, op @ v).real


def quantum_number(v, op):
    return Fraction(int(round(np.sqrt(1+4*abs(mean(v, op)))-1)), 2)


def moment(gs):
    return L1[2] + L2[2] + gs*(S1[2] + S2[2])


pure = {}
for scheme, (X, Y) in label_ops.items():
    vectors = eigh(X + 2**.5*Y + 3**.5*Jsq + .7**.5*Jz)[1]
    for v in vectors.T:
        J = quantum_number(v, Jsq)
        if J > 0 and abs(mean(v, Jz) - float(J)) < 1e-6:
            item = (quantum_number(v, X), quantum_number(v, Y), v)
            pure.setdefault((scheme, int(J)), []).append(item)
    for J in (1, 2, 3):
        pure[scheme, J].sort(key=lambda t: (-t[0], t[1]))
        assert len(pure[scheme, J]) == {1: 4, 2: 3, 3: 1}[J]

gs_phys = abs(physical_constants["electron g factor"][0])
g_pure = {}
for (scheme, J), items in pure.items():
    for x, y, v in items:
        for gs in (2, gs_phys):
            explicit = mean(v, moment(gs))/J
            projected = float(lande(scheme, x, y, Fraction(J), gs))
            assert abs(explicit - projected) < 1e-8
    g_pure[scheme, J] = [lande(scheme, x, y, Fraction(J), 2)
                         for x, y, v in items]
for J in (1, 2, 3):
    assert len({sum(g_pure[s, J]) for s in SCHEMES}) == 1


def matrix_of(scheme, J):
    return np.array([t[2] for t in pure[scheme, J]]).T


B = matrix_of("jK", 1)
block = B.conj().T @ moment(2) @ B
off_diagonal = np.max(abs(block - np.diag(np.diag(block))))
assert off_diagonal > 0.05


# ---------- Hamiltonian ----------
def coulomb_tensor(R0, R2):
    d = np.eye(3)
    dd = np.einsum("ij,kl->ijkl", d, d)
    sym = np.einsum("ik,jl->ijkl", d, d)+np.einsum("il,jk->ijkl", d, d)
    return R0*dd + 3*R2/25*(sym - 2*dd/3)


def hamiltonian(direct, exchange, z3, z4):
    H = -np.einsum("ijab,st,uv->isaujtbv", direct, I2, I2)
    H = H + np.einsum("iajb,su,tv->isaujtbv", exchange, I2, I2)
    return H.reshape(36, 36) - z3*dot(L1, S1) + z4*dot(L2, S2)


def levels(H, J):
    basis = matrix_of("jK", J)
    energy, c = eigh(basis.conj().T @ H @ basis)
    psi = basis @ c
    g = np.array([mean(v, moment(2))/J for v in psi.T])
    return energy, psi, g


def matched_weights(psi, scheme, J):
    W = abs(matrix_of(scheme, J).conj().T @ psi)**2
    row, col = linear_sum_assignment(-W)
    result = np.zeros(len(col))
    result[col] = W[row, col]
    return result, W


def lowest_weight(scheme, F2, G2, z3, z4, J_values=(1, 2)):
    H = hamiltonian(coulomb_tensor(0, F2), coulomb_tensor(0, G2), z3, z4)
    return min(matched_weights(levels(H, J)[1], scheme, J)[0].min()
               for J in J_values)


assert lowest_weight("jj", .1, .1, 1000, 300) > .999
assert lowest_weight("jK", 100, 1e-5, 1e4, 1e-5) > .999
assert lowest_weight("LK", 1e4, .01, 10, .01) > .999
jK_spoiled = lowest_weight("jK", 100, 1e-5, 1e4, 10)
assert jK_spoiled < .95
LS_limit = lowest_weight("LS", 1e4, 1e4, 1, 1e-4, (1,))
assert abs(LS_limit - 2/3) < 1e-3

# ---------- argon orbitals ----------
ns, n_p = 18, 16
shells = [[0, [.06*2.5**k, 1.]] for k in range(ns)]
shells += [[1, [.006*2.3**k, 1.]] for k in range(n_p)]
mol = gto.M(atom="Ar 0 0 0", basis={"Ar": shells}, verbose=0)
S, T = mol.intor("int1e_ovlp"), mol.intor("int1e_kin")
h = T + mol.intor("int1e_nuc")
eri = mol.intor("int2e", aosym="s8")
p_index = [ns + m + 3*np.arange(n_p) for m in range(3)]
sb, pb = np.ix_(range(ns), range(ns)), np.ix_(p_index[2], p_index[2])


def field(D):
    vj, vk = dot_eri_dm(eri, D, hermi=1)
    return vj - vk/2


def p_density(c):
    D = np.zeros_like(S)
    for idx in p_index:
        D[np.ix_(idx, idx)] = 2*np.outer(c, c)
    return D


def lowest_p(F, fixed):
    N = null_space(np.array([S[pb] @ c for c in fixed]))
    e, c = eigh(N.T @ F[pb] @ N, N.T @ S[pb] @ N)
    return e[0], N @ c[:, 0]


def atom(q):
    """Configuration average with q electrons in 3p."""
    Dc, D3 = np.zeros_like(S), np.zeros_like(S)
    for _ in range(150):
        vc, v3 = field(Dc), field(D3)
        F = h + vc + q/6*v3
        cs = eigh(F[sb], S[sb])[1][:, :3]
        c2 = eigh(F[pb], S[pb])[1][:, 0]
        c3 = lowest_p(h + vc + (q-1)/5*v3, [c2])[1]
        newc, new3 = p_density(c2), p_density(c3)
        newc[sb] = 2*cs @ cs.T
        change = max(np.max(abs(newc-Dc)), np.max(abs(new3-D3)))
        Dc, D3 = (Dc+newc)/2, (D3+new3)/2
        if change < 1e-7:
            break
    assert change < 1e-6
    vc, v3 = field(Dc), field(D3)
    E = np.sum(Dc*(h+vc/2)) + q/6*np.sum(D3*(h+vc))
    E += q*(q-1)/60*np.sum(D3*v3)
    kinetic = np.sum((Dc+q/6*D3)*T)
    assert abs(E/kinetic + 1) < 1e-4   # virial theorem
    return E, Dc, D3, c2, c3, h + vc + q/6*v3


E_neutral = atom(6)[0]
E_ion, Dc, D3, c2, c3, F_outer = atom(5)
e4, c4 = lowest_p(F_outer, [c2, c3])
assert e4 < 0

C3, C4 = np.zeros((len(S), 3)), np.zeros((len(S), 3))
for m, idx in enumerate(p_index):
    C3[idx, m], C4[idx, m] = c3, c4


def integrals(*C):
    return ao2mo.incore.general(eri, C, compact=False).reshape(3, 3, 3, 3)


direct = integrals(C3, C3, C4, C4)
exchange = integrals(C3, C4, C3, C4)
F2 = 25/6*(direct[2, 2, 2, 2] - direct[2, 2, 0, 0])
G2 = 25/3*exchange[2, 0, 2, 0]
F0 = direct[2, 2, 2, 2] - 4*F2/25
G0 = exchange[2, 2, 2, 2] - 4*G2/25
assert np.allclose(direct, coulomb_tensor(F0, F2), atol=1e-7)
assert np.allclose(exchange, coulomb_tensor(G0, G2), atol=1e-7)

# ---------- radial quadrature and spin-orbit constants ----------
x = np.linspace(np.log(1e-5), np.log(80), 4000)
r = np.exp(x)
points = np.column_stack((0*r, 0*r, r))
ao = mol.eval_gto("GTOval_sph", points)
P3 = r*np.sqrt(4*np.pi/3)*(ao[:, p_index[2]] @ c3)
P4 = r*np.sqrt(4*np.pi/3)*(ao[:, p_index[2]] @ c4)


def integral(f):
    return trapezoid(f*r, x)


def running(f):
    return cumulative_trapezoid(f*r, x, initial=0)


def slater2(f, g):
    outer = running(f/r**3)
    return integral(g*(running(f*r**2)/r**3 + r**2*(outer[-1]-outer)))


assert abs(integral(P3**2)-1) < 1e-4 and abs(integral(P4**2)-1) < 1e-4
assert abs(slater2(P3**2, P4**2)/F2 - 1) < 1e-3
assert abs(slater2(P3*P4, P3*P4)/G2 - 1) < 1e-3


def spin_orbit(P, D):
    shell_density = 4*np.pi*r**2*np.sum((ao @ D)*ao, axis=1)
    Q = running(shell_density)
    zeta = fine_structure**2/2*integral(P**2*(18-Q)/r**3)
    outer = running(shell_density/r)
    V = (Q-18)/r + outer[-1] - outer
    check = fine_structure**2/2*integral(P**2*np.gradient(V, r)/r)
    assert abs(check/zeta - 1) < 2e-3
    return zeta


z3 = spin_orbit(P3, Dc + 4/6*D3)
z4 = spin_orbit(P4, Dc + 5/6*D3)

# LS term energies from diagonalization against the angular formula.
terms = ([-2*F2/5]*3 + [-2*F2/5+6*G0] + [F2/5]*12
         + [-F2/25]*15 + [-F2/25+12*G2/25]*5)
assert np.allclose(eigh(hamiltonian(direct, exchange, 0, 0))[0] + F0,
                   sorted(terms), atol=1e-6)
H = hamiltonian(direct, exchange, z3, z4)
assert np.max(abs(H @ Jsq - Jsq @ H)) < 1e-6

# ---------- argon levels and judgement ----------
# Measured g: rough two-figure sizes, in order of energy for each J.
rough = {1: [2.0, .84, .82, 1.4], 2: [1.1, 1.3, 1.3], 3: [1.3]}
solved = {J: levels(H, J) for J in (1, 2, 3)}
weights = {(s, J): matched_weights(solved[J][1], s, J)
           for s in SCHEMES for J in (1, 2, 3)}
jK_mean_error = 0
for J in (1, 2, 3):
    g = solved[J][2]
    assert abs(sum(g) - float(sum(g_pure["LS", J]))) < 1e-8
    assert abs(sum(rough[J]) - sum(g)) < .12   # rounding of inputs
    LS_average = np.array(g_pure["LS", J], float) @ weights["LS", J][1]
    assert np.allclose(LS_average, g, atol=1e-8)
    jK_average = np.array(g_pure["jK", J], float) @ weights["jK", J][1]
    jK_mean_error = max(jK_mean_error, np.max(abs(jK_average-g)))


def differences(a, b):
    """Closest match within each J: both lists sorted; J = 1 and 2."""
    return np.concatenate([np.sort(np.array(a[J], float))
                           - np.sort(np.array(b[J], float))
                           for J in (1, 2)])


def rms(d):
    return np.sqrt(np.mean(d**2))


cm = physical_constants["hartree-inverse meter relationship"][0]/100
print(f"Ar average HF energy: {E_neutral:.4f} hartree")
print(f"Ar+ average energy: {E_ion:.4f} hartree")
print(f"4p orbital energy: {e4:.5f} hartree")
print(f"mean radius 3p, 4p: {integral(P3**2*r):.3f}, "
      f"{integral(P4**2*r):.3f} bohr")
for name, value in (("F2", F2), ("G2", G2), ("zeta3p", z3),
                    ("zeta4p", z4), ("F2^2/zeta3p", F2**2/z3)):
    print(f"{name}: {value*cm:.1f} cm^-1")
print("core g (gs=2): j=3/2", g_single(3*HALF, 2),
      "; j=1/2", g_single(HALF, 2))
for s in ("jK", "LK"):
    pairs = sorted({(t[0], t[1]) for J in (1, 2, 3) for t in pure[s, J]},
                   key=lambda t: (-t[0], t[1]))
    print(f"{s} g_K:", "; ".join(f"({a},{K}) {g_K(s, a, K, 2)}"
                               for a, K in pairs))
print("Pure g; labels jj(j1,j2) jK(j1,K) LK(L,K) LS(L,S)")
for s in SCHEMES:
    for J in (1, 2, 3):
        print(f"{s} J={J}:", "; ".join(
            f"({t[0]},{t[1]}) {g}={float(g):.3f}"
            for t, g in zip(pure[s, J], g_pure[s, J])))
print("sum of g, J=1,2:", sum(g_pure["LS", 1]), ",",
      sum(g_pure["LS", 2]))
print(f"largest off-diagonal moment, jK J=1: {off_diagonal:.3f} muB")
print(f"jK limit spoiled by zeta4p, least weight: {jK_spoiled:.3f}")
print(f"weak spin-orbit, least LS weight J=1: {LS_limit:.3f}")
print("Argon: J, E calc/cm^-1, g calc, g rough meas., weights jj jK LK LS")
E_zero = min(solved[J][0][0] for J in (1, 2, 3))
for J in (1, 2, 3):
    for n, (E, g) in enumerate(zip(solved[J][0], solved[J][2])):
        w = " ".join(f"{weights[s, J][0][n]:.3f}" for s in SCHEMES)
        print(f"{J} {(E-E_zero)*cm:7.1f} {g:.3f} {rough[J][n]:.2g} {w}")
print("J=1,2: mean weight; rms g vs calc; rms, max vs rough meas.")
for s in SCHEMES:
    table = {J: g_pure[s, J] for J in (1, 2)}
    calc = {J: solved[J][2] for J in (1, 2)}
    w = np.mean(np.concatenate([weights[s, J][0] for J in (1, 2)]))
    d = differences(table, rough)
    assert np.max(abs(d)) > .15   # no pure scheme fits every level
    print(f"{s}: {w:.3f}; {rms(differences(table, calc)):.3f}; "
          f"{rms(d):.2f}, {np.max(abs(d)):.2f}")
print(f"calc vs rough measured, rms g: {rms(differences(calc, rough)):.2f}")
print(f"largest error of jK-weighted mean g: {jK_mean_error:.3f}")
print("all good")
```

Printed output:

```
Ar average HF energy: -526.8157 hartree
Ar+ average energy: -526.2727 hartree
4p orbital energy: -0.09237 hartree
mean radius 3p, 4p: 1.559, 7.418 bohr
F2: 3879.3 cm^-1
G2: 779.0 cm^-1
zeta3p: 938.5 cm^-1
zeta4p: 19.1 cm^-1
F2^2/zeta3p: 16035.2 cm^-1
core g (gs=2): j=3/2 4/3 ; j=1/2 2/3
jK g_K: (3/2,1/2) 14/9; (3/2,3/2) 56/45; (3/2,5/2) 6/5; (1/2,1/2) 10/9; (1/2,3/2) 8/9
LK g_K: (2,3/2) 4/5; (2,5/2) 6/5; (1,1/2) 2/3; (1,3/2) 4/3; (0,1/2) 2
Pure g; labels jj(j1,j2) jK(j1,K) LK(L,K) LS(L,S)
jj J=1: (3/2,1/2) 3/2=1.500; (3/2,3/2) 4/3=1.333; (1/2,1/2) 2/3=0.667; (1/2,3/2) 3/2=1.500
jj J=2: (3/2,1/2) 7/6=1.167; (3/2,3/2) 4/3=1.333; (1/2,3/2) 7/6=1.167
jj J=3: (3/2,3/2) 4/3=1.333
jK J=1: (3/2,1/2) 16/9=1.778; (3/2,3/2) 19/18=1.056; (1/2,1/2) 14/9=1.556; (1/2,3/2) 11/18=0.611
jK J=2: (3/2,3/2) 43/30=1.433; (3/2,5/2) 16/15=1.067; (1/2,3/2) 7/6=1.167
jK J=3: (3/2,5/2) 4/3=1.333
LK J=1: (2,3/2) 1/2=0.500; (1,1/2) 4/3=1.333; (1,3/2) 7/6=1.167; (0,1/2) 2=2.000
LK J=2: (2,3/2) 11/10=1.100; (2,5/2) 16/15=1.067; (1,3/2) 3/2=1.500
LK J=3: (2,5/2) 4/3=1.333
LS J=1: (2,1) 1/2=0.500; (1,0) 1=1.000; (1,1) 3/2=1.500; (0,1) 2=2.000
LS J=2: (2,0) 1=1.000; (2,1) 7/6=1.167; (1,1) 3/2=1.500
LS J=3: (2,1) 4/3=1.333
sum of g, J=1,2: 5 , 11/3
largest off-diagonal moment, jK J=1: 0.314 muB
jK limit spoiled by zeta4p, least weight: 0.890
weak spin-orbit, least LS weight J=1: 0.667
Argon: J, E calc/cm^-1, g calc, g rough meas., weights jj jK LK LS
1     0.0 1.968 2 0.468 0.853 0.951 0.951
1  1715.8 0.835 0.84 0.481 0.873 0.500 0.500
1  2757.9 0.828 0.82 0.784 0.873 0.500 0.345
1  3102.7 1.369 1.4 0.769 0.853 0.951 0.641
2  1247.3 1.108 1.1 0.913 0.940 0.940 0.604
2  1827.2 1.305 1.3 0.891 0.886 0.574 0.574
2  2874.1 1.253 1.3 0.917 0.917 0.581 0.301
3  1088.2 1.333 1.3 1.000 1.000 1.000 1.000
J=1,2: mean weight; rms g vs calc; rms, max vs rough meas.
jj: 0.746; 0.273; 0.28, 0.50
jK: 0.885; 0.166; 0.17, 0.22
LK: 0.714; 0.201; 0.21, 0.33
LS: 0.559; 0.173; 0.17, 0.32
calc vs rough measured, rms g: 0.02
largest error of jK-weighted mean g: 0.223
all good
```
